# Inverse-Square-Root Density Decay Does Not Prove Three-Particle Auger Recombination: a numerical check

```python
# Result under test: pair reactions of diffusing excitons on a line give
#   n(t) = n0*erfcx(n0*sqrt(2 D t)) -> 1/sqrt(2 pi D t)   (one of two survives)
#   n(t) = n0*erfcx(n0*sqrt(8 D t)) -> 1/sqrt(8 pi D t)   (both vanish),
# the same exponent as well-mixed three-particle Auger loss dn/dt = -C n^3.
# n: excitons per nm, n0: initial n, D: diffusivity of one exciton (nm^2/ps),
# C: one-dimensional Auger coefficient (nm^2/ps), t: time (ps).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import expm_multiply
from scipy.special import erfcx

D_cm = 1.0                     # cm^2/s
D = D_cm * 1e14 / 1e12         # nm^2/ps
n0 = 0.1                       # 1/nm
lifetime = 100.0               # ps
tube_length = 1000.0           # nm
contact_range = 2.0            # nm
contact_rate = 10.0            # 1/ps
temperature = 300.0            # K
mass_ratio = 0.2               # exciton mass / electron mass
rng = np.random.default_rng(12345)


def n_pair(t, start=n0):
    return start * erfcx(start * np.sqrt(2 * D * t))


def n_both_vanish(t, start=n0):
    return start * erfcx(start * np.sqrt(8 * D * t))


def n_auger(t, C, start=n0):
    return start / np.sqrt(1 + 2 * C * start**2 * t)


def cubic_coefficient(law, t):
    """-(dn/dt)/n^3 by central difference."""
    h = 1e-4 * t
    return -(law(t + h) - law(t - h)) / (2 * h) / law(t)**3


# --- Full master equation on a small ring, hop rate 1 in each direction ---
sites = 9
states = np.arange(2**sites)
counts = np.array([bin(s).count("1") for s in states])


def ring_generator(one_survives):
    rows, cols, vals = [], [], []
    for s in range(2**sites):
        for i in range(sites):
            if s >> i & 1:
                for j in ((i + 1) % sites, (i - 1) % sites):
                    rest = s ^ (1 << i)
                    new = rest | (1 << j) if one_survives else rest ^ (1 << j)
                    rows += [new, s]
                    cols += [s, s]
                    vals += [1.0, -1.0]
    return csr_matrix((vals, (rows, cols)), shape=(2**sites, 2**sites))


def ring_density(generator, p, t):
    start = p**counts * (1 - p)**(sites - counts)
    return expm_multiply(generator * t, start) @ counts / sites


coalesce, annihilate = ring_generator(True), ring_generator(False)
interval_matrix = np.zeros((sites + 1, sites + 1))
for k in range(1, sites):
    interval_matrix[k, k - 1:k + 2] = [2.0, -4.0, 2.0]
closure_error = parity_error = 0.0
for t in (0.2, 1.0, 3.0):
    empty = expm(interval_matrix * t) @ 0.4**np.arange(sites + 1)
    full = ring_density(coalesce, 0.6, t)
    closure_error = max(closure_error, abs(full - (1 - empty[1])))
    odd = ring_density(annihilate, 0.3, t)
    parity_error = max(parity_error, abs(odd - full / 2))
assert closure_error < 1e-9
assert parity_error < 1e-9

# --- Image integral against the closed form ---
for t in (0.1, 5.0):
    width = np.sqrt(8 * D * t)
    image = quad(lambda y: 2 * n0 * np.exp(-n0 * y - (y / width)**2)
                 / (width * np.sqrt(np.pi)), 0, 12 * width, limit=200)[0]
    assert abs(image / n_pair(t) - 1) < 1e-7

# --- Well-mixed laws from waiting times of single events ---
first, last = 4000, 1000
length = first / n0
m = np.arange(last + 1, first + 1, dtype=float)
n_last = last / length
C = np.pi * D
k_mixed = contact_rate * contact_range       # nm/ps
wait_pair = np.sum(length / (k_mixed * m * (m - 1)))
wait_triple = np.sum(length**2 / (C * m**2 * (m - 1)))
assert abs(n0 / (1 + k_mixed * n0 * wait_pair) / n_last - 1) < 5e-3
assert abs(n_auger(wait_triple, C) / n_last - 1) < 5e-3

# --- Late-time cubic coefficients ---
assert abs(cubic_coefficient(n_pair, 1e4) / (np.pi * D) - 1) < 1e-3
assert abs(cubic_coefficient(n_both_vanish, 1e4) / (4 * np.pi * D) - 1) < 1e-3


# --- Direct Brownian simulation; one of two excitons survives a reaction ---
def simulate(x, span, times, w=0.0, life=np.inf, tube=None, step=0.005):
    """w=0: reaction at first contact; w>0: rate w within contact_range.
    tube: segment length with quenching ends. Returns densities, positions."""
    x, t, densities = np.sort(x), 0.0, []
    for stop in times:
        while t < stop - 1e-10:
            density = len(x) / span
            dt = min(step if w else 0.001 / (D * density**2), stop - t)
            y = x + np.sqrt(2 * D * dt) * rng.standard_normal(len(x))
            alive = np.ones(len(x), dtype=bool)
            if np.isfinite(life):
                alive &= rng.random(len(x)) < np.exp(-dt / life)
            cell = np.floor(x / tube) if tube else np.zeros(len(x))
            if tube:
                left = cell * tube
                for a, b in ((x - left, y - left),
                             (left + tube - x, left + tube - y)):
                    # probability that a path touched the wall within the step
                    touch = np.exp(-np.maximum(a * b, 0) / (D * dt))
                    alive &= (b > 0) & (rng.random(len(x)) > touch)
            if w:
                for s in (1, 2, 3):
                    hit = (x[s:] - x[:-s] < contact_range)
                    hit &= cell[s:] == cell[:-s]
                    hit &= rng.random(len(hit)) < 1 - np.exp(-w * dt)
                    alive[s:] &= ~hit
            else:
                a, b = np.diff(x), np.diff(y)
                # probability that two paths met within the step
                met = np.exp(-np.maximum(a * b, 0) / (2 * D * dt))
                hit = (b < 0) | (rng.random(len(a)) < met)
                alive[1:] &= ~(hit & (cell[1:] == cell[:-1]))
            x = np.sort(y[alive])
            t += dt
        densities.append(len(x) / span)
    return np.array(densities), x


def random_start(number):
    span = number / n0
    return rng.uniform(0, span, number), span


def slope(n_early, n_late):
    return np.log(n_late / n_early) / np.log(20.0 / 5.0)


# ideal model, then the same survivors left alone or redistributed at random
x, span = random_start(100000)
early, x_aged = simulate(x, span, [0.1, 1.0])
late, x_late = simulate(x_aged, span, [0.25, 4.0, 19.0])
ideal = np.concatenate([early, late])
ideal_times = np.array([0.1, 1.0, 1.25, 5.0, 20.0])
assert np.allclose(ideal, n_pair(ideal_times), rtol=0.03)
x_mixed = rng.uniform(0, span, len(x_aged))
mixed, _ = simulate(x_mixed, span, [0.25])
loss_aged_sim = 1 - late[0] / early[1]
loss_fresh_sim = 1 - mixed[0] / early[1]
n1 = n_pair(1.0)
loss_aged = 1 - n_pair(1.25) / n1
loss_fresh = 1 - n_pair(0.25, n1) / n1
loss_auger = 1 - n_auger(0.25, C, n1) / n1
assert abs(loss_aged_sim - loss_aged) < 0.01
assert abs(loss_fresh_sim - loss_fresh) < 0.01
# the Auger law has no memory: aged and fresh samples decay alike
t1 = (1 / n1**2 - 1 / n0**2) / (2 * C)
assert abs(1 - n_auger(t1 + 0.25, C) / n1 - loss_auger) < 1e-10

# depletion of close pairs among the survivors
gaps = np.diff(x_late)
close_sim = np.mean(gaps < 0.25 * gaps.mean())
gap_limit = 0.25 * np.sqrt(2 * np.pi * D * 20.0)
close_law = quad(lambda g: g / (4 * D * 20.0) * np.exp(-g**2 / (8 * D * 20.0)),
                 0, gap_limit)[0]
close_random = 1 - np.exp(-0.25)
assert abs(close_sim - close_law) < 0.01

# slow contact keeps the excitons mixed: pair law with k = w*R
x, span = random_start(8000)
weak, _ = simulate(x, span, [20.0], w=0.1, step=0.02)
weak_law = n0 / (1 + 0.1 * contact_range * n0 * 20.0)
assert abs(weak[0] / weak_law - 1) < 0.05

# lifetime and end losses without reactions, against the exact series
x, span = random_start(20000)
free, _ = simulate(x, span, [20.0], w=1e-12, life=lifetime,
                   tube=tube_length, step=0.2)
odd_k = np.arange(1, 400, 2)
series = np.sum(8 / (odd_k * np.pi)**2
                * np.exp(-(odd_k * np.pi / tube_length)**2 * D * 20.0))
assert abs(free[0] / n0 - series * np.exp(-20.0 / lifetime)) < 0.015

# sizes of neglected effects
x, span = random_start(60000)
with_life, _ = simulate(x, span, [5.0, 20.0], life=lifetime)
x, span = random_start(60000)
with_ends, _ = simulate(x, span, [5.0, 20.0], tube=tube_length)
x, span = random_start(30000)
soft_start, x_soft = simulate(x, span, [1.0], w=contact_rate)
soft_late, _ = simulate(x_soft, span, [0.25, 4.0, 19.0], w=contact_rate)
x_mixed = rng.uniform(0, span, len(x_soft))
soft_mixed, _ = simulate(x_mixed, span, [0.25], w=contact_rate)
soft_loss_aged = 1 - soft_late[0] / soft_start[0]
soft_loss_fresh = 1 - soft_mixed[0] / soft_start[0]
assert soft_loss_fresh > 1.2 * soft_loss_aged
x, span = random_start(30000)
together, x_end = simulate(x, span, [5.0, 20.0], w=contact_rate,
                           life=lifetime, tube=tube_length)
slope_error = np.sqrt(1 / (together[0] * span) + 1 / len(x_end)) / np.log(4)
mass = mass_ratio * const.m_e
thermal = const.k * temperature
scatter_time = mass * D_cm * 1e-4 / thermal
scatter_length = np.sqrt(D_cm * 1e-4 * scatter_time)

print(f"diffusivity D = {D_cm:.1f} cm^2/s = {D:.0f} nm^2/ps")
print(f"initial density n0 = {n0:.2f} 1/nm")
print(f"tail-matched Auger C = pi D = {C:.1f} nm^2/ps = {C/100:.3f} cm^2/s")
print(f"C if both excitons vanish = {4*C:.1f} nm^2/ps")
print(f"ring: interval closure error = {closure_error:.1e}")
print(f"ring: parity relation error = {parity_error:.1e}")
print("t (ps): n pair law, n simulated, n Auger law (1/nm)")
for t, sim in zip(ideal_times, ideal):
    print(f"  {t:5.2f}: {n_pair(t):.5f}, {sim:.5f}, {n_auger(t, C):.5f}")
print("t (ps): -(dn/dt)/(D n^3) of pair law (no unit)")
for t in (0.1, 1.0, 5.0, 20.0):
    print(f"  {t:5.2f}: {cubic_coefficient(n_pair, t)/D:.3f}")
print(f"n at 20 ps if both vanish = {n_both_vanish(20.0):.5f} 1/nm")
print(f"asymptote 1/sqrt(2 pi D t), 20 ps = {1/np.sqrt(40*np.pi*D):.5f} 1/nm")
print(f"slope 5-20 ps, pair law = {slope(n_pair(5.0), n_pair(20.0)):.3f}")
print(f"slope 5-20 ps, Auger = {slope(n_auger(5.0, C), n_auger(20.0, C)):.3f}")
print(f"density at 1 ps, n1 = {n1:.5f} 1/nm")
print("loss in the next 0.25 ps, starting from n1:")
print(f"  pairs, aged: law {100*loss_aged:.1f} %, sim {100*loss_aged_sim:.1f} %")
print(f"  pairs, fresh: law {100*loss_fresh:.1f} %, "
      f"sim {100*loss_fresh_sim:.1f} %")
print(f"  Auger, aged or fresh: {100*loss_auger:.1f} %")
print("gaps below 1/4 of mean gap, 20 ps:")
print(f"  law {100*close_law:.1f} %, sim {100*close_sim:.1f} %, "
      f"random {100*close_random:.1f} %")
print(f"slow contact (0.1 1/ps), 20 ps: sim {weak[0]:.4f}, "
      f"mixed law {weak_law:.4f} 1/nm")
print(f"lifetime = {lifetime:.0f} ps, tube length = {tube_length:.0f} nm")
print(f"contact range = {contact_range:.0f} nm, rate = {contact_rate:.0f} 1/ps")
print(f"mixed pair coefficient k = {k_mixed:.0f} nm/ps")
print(f"crossover density k/(pi D) = {k_mixed/(np.pi*D):.4f} 1/nm")
print("simulated n at 5 ps, at 20 ps (1/nm), slope 5-20 ps:")
for label, a, b in (("ideal", ideal[3], ideal[4]),
                    ("lifetime", *with_life), ("quenching ends", *with_ends),
                    ("finite contact", soft_late[1], soft_late[2]),
                    ("all three", *together)):
    print(f"  {label}: {a:.4f}, {b:.4f}, {slope(a, b):.2f}")
print(f"statistical error of last slope, about {slope_error:.3f}")
print(f"finite contact, density at 1 ps = {soft_start[0]:.4f} 1/nm")
print(f"  next 0.25 ps: aged loses {100*soft_loss_aged:.1f} %, "
      f"fresh {100*soft_loss_fresh:.1f} %")
print(f"ideal loss within first 0.1 ps = {100*(1-n_pair(0.1)/n0):.1f} %")
print(f"temperature = {temperature:.0f} K, exciton mass = {mass_ratio:.1f} m_e")
print(f"scattering time = {scatter_time*1e15:.1f} fs, "
      f"length = {scatter_length*1e9:.2f} nm")
print("all tests passed")
```

It prints:

```
diffusivity D = 1.0 cm^2/s = 100 nm^2/ps
initial density n0 = 0.10 1/nm
tail-matched Auger C = pi D = 314.2 nm^2/ps = 3.142 cm^2/s
C if both excitons vanish = 1256.6 nm^2/ps
ring: interval closure error = 4.4e-16
ring: parity relation error = 1.9e-16
t (ps): n pair law, n simulated, n Auger law (1/nm)
   0.10: 0.06438, 0.06426, 0.07837
   1.00: 0.03362, 0.03353, 0.03705
   1.25: 0.03088, 0.03086, 0.03361
   5.00: 0.01706, 0.01711, 0.01756
  20.00: 0.00881, 0.00875, 0.00889
t (ps): -(dn/dt)/(D n^3) of pair law (no unit)
   0.10: 4.631
   1.00: 3.302
   5.00: 3.157
  20.00: 3.143
n at 20 ps if both vanish = 0.00445 1/nm
asymptote 1/sqrt(2 pi D t), 20 ps = 0.00892 1/nm
slope 5-20 ps, pair law = -0.476
slope 5-20 ps, Auger = -0.492
density at 1 ps, n1 = 0.03362 1/nm
loss in the next 0.25 ps, starting from n1:
  pairs, aged: law 8.2 %, sim 8.0 %
  pairs, fresh: law 22.0 %, sim 22.1 %
  Auger, aged or fresh: 7.8 %
gaps below 1/4 of mean gap, 20 ps:
  law 4.8 %, sim 4.8 %, random 22.1 %
slow contact (0.1 1/ps), 20 ps: sim 0.0720, mixed law 0.0714 1/nm
lifetime = 100 ps, tube length = 1000 nm
contact range = 2 nm, rate = 10 1/ps
mixed pair coefficient k = 20 nm/ps
crossover density k/(pi D) = 0.0637 1/nm
simulated n at 5 ps, at 20 ps (1/nm), slope 5-20 ps:
  ideal: 0.0171, 0.0088, -0.48
  lifetime: 0.0164, 0.0077, -0.54
  quenching ends: 0.0164, 0.0082, -0.50
  finite contact: 0.0217, 0.0101, -0.55
  all three: 0.0202, 0.0084, -0.64
statistical error of last slope, about 0.017
finite contact, density at 1 ps = 0.0479 1/nm
  next 0.25 ps: aged loses 8.9 %, fresh 14.2 %
ideal loss within first 0.1 ps = 35.6 %
temperature = 300 K, exciton mass = 0.2 m_e
scattering time = 4.4 fs, length = 0.66 nm
all tests passed
```
